# Why ordering temperatures of Gd–Y and Tb–Y follow $(g-1)^2J(J+1)$

**Lecturer:** Consider a model alloy $R_xY_{1-x}$, with $R$ = Gd or Tb placed at random on a fraction $x$ of the sites of a Bravais lattice. These are the premises.

1. Each $R$ is a trivalent ion with $n$ electrons in its 4f shell, $n=7$ for Gd and $n=8$ for Tb. It stays in the ground multiplet $(L,S,J)$ given by Hund's rules, and crystal-field splitting is left out. Yttrium carries no 4f electrons and no moment.
2. The conduction electrons couple the 4f spins through
$$H=-\tfrac12\sum_{i\neq j}I_{ij}\,\mathbf S_i\cdot\mathbf S_j ,\qquad I_{ij}=I_{ji},$$
where spins are in units of $\hbar$ and the sum counts each pair twice.
3. $I_{ij}$ depends on $\mathbf R_i-\mathbf R_j$ alone. It is the same for Gd and Tb and for every $x$.
4. Each ion feels the thermal and configurational average of its neighbours, and the order sets in continuously.

**Student:** The coupling contains $\mathbf S$, but spin–orbit coupling leaves $\mathbf J$ as the good quantum number. How can you keep $\mathbf S$?

**Lecturer:** By projecting it. Let $P$ project onto the ground multiplet. $\mathbf S$ is a vector operator under the rotations generated by $\mathbf J=\mathbf L+\mathbf S$, so the Wigner–Eckart theorem gives $P\mathbf SP=c\,P\mathbf JP$ with one number $c$. Take the scalar product with $\mathbf J$, which commutes with $P$:
$$c\,J(J+1)=\langle\mathbf S\cdot\mathbf J\rangle .$$
Squaring $\mathbf L=\mathbf J-\mathbf S$ gives $\mathbf S\cdot\mathbf J=\tfrac12(\mathbf J^2+\mathbf S^2-\mathbf L^2)$, hence
$$c=\frac{J(J+1)+S(S+1)-L(L+1)}{2J(J+1)} .$$

**Student:** Where does the Landé factor come in?

**Lecturer:** Through the magnetic moment $\boldsymbol\mu=-\mu_B(\mathbf L+2\mathbf S)$, with the spin $g$-factor set to 2. Since $\mathbf L+2\mathbf S=\mathbf J+\mathbf S$, its projection is $(1+c)\mathbf J$. The Landé factor is defined by $\mathbf L+2\mathbf S\to g\mathbf J$, so $c=g-1$ and
$$\mathbf S\to(g-1)\,\mathbf J,\qquad \boldsymbol\mu\to-g\mu_B\,\mathbf J .$$

**Student:** Your Hamiltonian has a product of two spins. Projecting a product is not the same as multiplying projections.

**Lecturer:** On one ion that objection would hold. Here $i\neq j$, so $P_i$ commutes with $\mathbf S_j$, and the product projects factor by factor:
$$\mathbf S_i\cdot\mathbf S_j\to(g-1)^2\,\mathbf J_i\cdot\mathbf J_j .$$

## The exchange field

**Student:** Now the mean field. Does the factor $\tfrac12$ survive?

**Lecturer:** No. Replace $\mathbf S_i\cdot\mathbf S_j$ by $\mathbf S_i\cdot\langle\mathbf S_j\rangle+\langle\mathbf S_i\rangle\cdot\mathbf S_j-\langle\mathbf S_i\rangle\cdot\langle\mathbf S_j\rangle$. The first two terms give equal sums because $I_{ij}=I_{ji}$, and together they cancel the $\tfrac12$. Up to a constant,
$$H_{\rm MF}=-\sum_i\mathbf h_i\cdot\mathbf S_i,\qquad \mathbf h_i=x\sum_jI_{ij}\,\mathbf s_j ,$$
where $\mathbf s_j$ is the mean spin of an $R$ ion at site $j$. The factor $x$ is the probability that site $j$ holds such an ion.

**Student:** Both partners of a pair must be magnetic. Shouldn't that give $x^2$?

**Lecturer:** The exchange energy per lattice site does carry $x^2$. The ordering condition concerns the field on an ion that is already there, so one factor $x$ remains.

Next we need the response of one ion. For $H=-aJ_z$ the levels are $-am$, with $m=-J,\dots,J$. Expand the Boltzmann factors to first order in $a$, using $\sum_m m=0$ and $\sum_m m^2=J(J+1)(2J+1)/3$:
$$\langle J_z\rangle=\frac{\sum_m m\,e^{am/k_BT}}{\sum_m e^{am/k_BT}}\simeq\frac{J(J+1)}{3k_BT}\,a .$$
The exchange field enters as $-\mathbf h\cdot\mathbf S=-(g-1)\mathbf h\cdot\mathbf J$, so $a=(g-1)h$. The mean spin is $(g-1)\langle\mathbf J\rangle$, which supplies the second factor:
$$\mathbf s_i=\frac{G}{3k_BT}\,\mathbf h_i,\qquad G=(g-1)^2J(J+1).$$

**Student:** So one factor $g-1$ comes from feeling the field and the other from producing it. Then the sign of $g-1$ drops out.

**Lecturer:** Yes. $G$ is the de Gennes factor.

## The ordering temperature

**Lecturer:** Define $I(\mathbf q)=\sum_jI_{ij}e^{i\mathbf q\cdot(\mathbf R_j-\mathbf R_i)}$. On a Bravais lattice this does not depend on $i$, and $I_{ij}=I_{ji}$ makes it real and even in $\mathbf q$. Inserting $\mathbf s_j=\mathbf s_{\mathbf q}e^{i\mathbf q\cdot\mathbf R_j}$ gives
$$\left[1-\frac{xG\,I(\mathbf q)}{3k_BT}\right]\mathbf s_{\mathbf q}=0 .$$
On cooling, the first bracket to vanish belongs to the wave vector $\mathbf Q$ at which $I(\mathbf q)$ is largest:
$$\boxed{k_BT_N=\tfrac13 I(\mathbf Q)\,\bar G,\qquad \bar G=xG+(1-x)\cdot0=xG}$$
$\bar G$ is the concentration average, with zero entered for yttrium.

**Student:** What if the largest $I(\mathbf q)$ is negative?

**Lecturer:** The average of $I(\mathbf q)$ over the Brillouin zone is the on-site term $I_{ii}$, which is zero. Unless all couplings vanish, the maximum is therefore positive.

## Where the effective moment belongs

**Student:** I still expect the ion with the larger magnetic moment to order at the higher temperature.

**Lecturer:** Apply a weak uniform field $B$ along $z$ above $T_N$ and see where the moment enters. The Zeeman term is $+g\mu_BBJ_z$, so $a=(g-1)h-g\mu_BB$, with $h=xI(0)(g-1)\langle J_z\rangle$. The linear response gives
$$3k_BT\langle J_z\rangle=xG\,I(0)\langle J_z\rangle-g\mu_BJ(J+1)B .$$
Solve for $\langle J_z\rangle$ and multiply by $-g\mu_B$. The moment per magnetic ion is
$$\langle\mu_z\rangle=\frac{p^2\mu_B^2B}{3k_B(T-\theta)},\qquad p=g\sqrt{J(J+1)},\qquad \boxed{k_B\theta=\tfrac13I(0)\,\bar G}$$
The effective moment $p$ sets the strength of the response to $B$, because $B$ couples to $\mathbf L+2\mathbf S$. The temperatures $\theta$ and $T_N$ contain $G$, because the exchange couples to $\mathbf S$.

## Why gadolinium is at the top

**Student:** Can you show that $G$ peaks at Gd without a table of all the ions?

**Lecturer:** Treat the two halves of the 4f series separately.

*More than half filled, or half filled.* Write $n=7+k$ with $k=0,\dots,6$. Hund's rules give $S=(7-k)/2$, $L=k(7-k)/2$ and $J=L+S=(7-k)(k+1)/2$. Putting $L=J-S$ into the formula for $c$ gives $g-1=S/J$, so
$$G=S^2\left(1+\frac1J\right)=\frac{(7-k)^2}{4}+\frac{7-k}{2(k+1)} .$$
Both terms fall as $k$ grows, so the largest value is at $k=0$, which is Gd: $G=49/4+7/2=63/4$.

*Less than half filled.* Here $n\le6$, $S=n/2\le3$ and $J=L-S$. Putting $L=J+S$ into $c$ gives $g-1=-S/(J+1)$, so
$$G=S^2\,\frac{J}{J+1}<S^2\le9 .$$
For $n=6$ the multiplet has $J=0$. A vector operator has no matrix elements within it, so $G=0$, in agreement with this expression. Every light ion thus lies below $63/4$, and Gd has the maximum.

## Numbers for two alloys

**Student:** Then give me two alloys where your rule and my moment argument disagree.

**Lecturer:** Take $x=$ 0.6 for Gd–Y and $x=$ 0.9 for Tb–Y. For the couplings I use assumed model values, $I(\mathbf Q)=$ 5 meV and $I(0)=$ 4.5 meV, the same in both alloys.

| | Gd–Y | Tb–Y |
|---|---|---|
| $S,\ L,\ J$ | 7/2, 0, 7/2 | 3, 3, 6 |
| $g$ | 2 | 3/2 |
| $G$ | 15.75 | 10.5 |
| $x$ | 0.6 | 0.9 |
| $\bar G=xG$ | 9.45 | 9.45 |
| $p$ | 7.94 | 9.72 |
| $T_N$ (K) | 183 | 183 |
| $\theta$ (K) | 164 | 164 |

**Student:** The Tb ion has the larger effective moment, and there are more magnetic ions in the Tb alloy. Yet the two model alloys order at the same temperature.

**Lecturer:** Their $\bar G$ is the same, and with common couplings nothing else enters $T_N$. At equal $x$, the Tb alloy would order at $G_{\rm Tb}/G_{\rm Gd}=2/3$ of the temperature of the Gd alloy, despite its larger moment. In both alloys $T_N$ lies above $\theta$, because the assumed $I(\mathbf Q)$ exceeds $I(0)$.